# The Hill relation: steady flux, mean first-passage times and weighted-ensemble sampling: verification in Python

```python
# Hill relation. A Markov process restarted instantly from the source distribution rho
# whenever it enters the sink B has steady flux J = 1/E_rho[T], T = first-passage time.
# L: generator block on non-sink states, R: rates into sink states, kappa = R 1,
# G = L + kappa rho: recycled generator, pi: its stationary row vector, J = pi.kappa.
# Lag tau: K = non-sink block of exp(tau Q), alpha = probability of ending in the sink.
# Example: U = Eb((x/l)^2-1)^2, overdamped diffusion D; lengths in nm, times in ns.
import numpy as np, sympy as sp
from bisect import bisect_right
from scipy.linalg import expm, eigvalsh
from scipy.integrate import quad, quad_vec
from scipy.constants import R as gas_R
rng = np.random.default_rng(2718)
def out(label, v, unit=""): print(f"{label} = {v:.6g} {unit}".rstrip())
def close(a, b, tol): assert abs(a - b) <= tol*abs(b), (a, b, tol)

def stationary(M):
    # subtraction-free state reduction; uses only off-diagonal rates or probabilities
    A = M.copy(); n = len(A)
    for k in range(n - 1, 0, -1):
        A[:k, k] /= A[k, :k].sum()
        A[:k, :k] += np.outer(A[:k, k], A[k, :k])
    p = np.zeros(n); p[0] = 1.0
    for k in range(1, n): p[k] = p[:k] @ A[:k, k]
    return p/p.sum()

# ---- symbolic chain: two non-sink states, arbitrary rates and source
a, b, c, d, r, p1, p2, m1, m2 = sp.symbols("a b c d r p1 p2 m1 m2", positive=True)
s1 = sp.solve([p2*b + r*(p1*c + p2*d) - p1*(a + c), p1 + p2 - 1], [p1, p2], dict=True)[0]
s2 = sp.solve([m1 - (1 + a*m2)/(a + c), m2 - (1 + b*m1)/(b + d)], [m1, m2], dict=True)[0]
assert sp.simplify((s1[p1]*c + s1[p2]*d)*(r*s2[m1] + (1 - r)*s2[m2]) - 1) == 0

# ---- random irreversible chain: 6 non-sink states, 2 sink states (rate unit 1)
n = 6
W = rng.uniform(0.2, 2.0, (n, n)); np.fill_diagonal(W, 0)
R = rng.uniform(0.0, 0.3, (n, 2))*np.linspace(0.1, 2.0, n)[:, None]
kap = R.sum(1); L = W - np.diag(W.sum(1) + kap)
rho = rng.dirichlet(np.ones(n)); G = L + np.outer(kap, rho)
tmax = 45/abs(np.linalg.eigvals(L).real.max())
occ = quad_vec(lambda t: rho @ expm(L*t), 0, tmax, epsrel=1e-11)[0]
T = occ.sum(); m = np.linalg.solve(-L, np.ones(n))
pi = stationary(G); J = pi @ kap
close(rho @ m, T, 1e-8); close(J, 1/T, 1e-8)
close(rho @ expm(G*60) @ kap, 1/T, 1e-8)
assert np.allclose(pi, occ/T, rtol=1e-8)
assert np.allclose(pi @ R/J, occ @ R, rtol=1e-8)
s = 0.7
fh = quad(lambda t: np.exp(-s*t)*(rho @ expm(L*t) @ kap), 0, 60, epsrel=1e-11, limit=200)[0]
jh = quad(lambda t: np.exp(-s*t)*(rho @ expm(G*t) @ kap), 0, 60, epsrel=1e-11, limit=200)[0]
close(jh, fh/(1 - fh), 1e-7)
for lam in np.linalg.eigvals(G):
    assert abs(rho @ np.linalg.solve(lam*np.eye(n) - L, kap) - 1) < 1e-7
delay = 2.5
Gd = np.zeros((n + 1, n + 1)); Gd[:n, :n] = W; Gd[:n, n] = kap; Gd[n, :n] = rho/delay
Jd = stationary(Gd)[:n] @ kap; close(Jd, 1/(T + delay), 1e-8)
rb = np.eye(n)[[0, n - 1]]
Je = stationary(L + R @ rb) @ kap
mu = stationary(rb @ np.linalg.solve(-L, R)); close(Je, 1/(mu @ rb @ m), 1e-10)
# one long recycled trajectory, counting arrivals
tot = W.sum(1) + kap
cum = (np.cumsum(np.hstack([W, kap[:, None]]), 1)/tot[:, None]).tolist()
crho = np.cumsum(rho).tolist(); nj = 200000
u1, u2, ex = rng.random(nj).tolist(), rng.random(nj).tolist(), rng.exponential(size=nj).tolist()
st = min(bisect_right(crho, rng.random()), n - 1); t = 0.0; arr = []; tl = tot.tolist()
for i in range(nj):
    t += ex[i]/tl[st]; st = bisect_right(cum[st], u1[i])
    if st >= n: arr.append(t); st = min(bisect_right(crho, u2[i]), n - 1)
cyc = np.diff([0.0] + arr); Jmc = len(arr)/t
se = Jmc*cyc.std()/cyc.mean()/np.sqrt(len(arr)); assert abs(Jmc - 1/T) < 4*se
out("random chain: MFPT from survival integral", T); out("random chain: 1/J", 1/J)
out("random chain: simulated 1/J", 1/Jmc); out("  its relative standard error", se/Jmc)
out("random chain: delay d", delay); out("random chain: 1/J with delay", 1/Jd)
# periodic chain 0 -> 1 -> 2 -> sink: flux oscillates, its time average is 1/3
Pp = np.roll(np.eye(3), 1, axis=1); pp = np.eye(3)[0]; fl = []
for i in range(3000): fl.append(pp[2]); pp = pp @ Pp
close(np.mean(fl), 1/3, 1e-12); assert np.ptp(fl[-3:]) > 0.99

# ---- double well
Eb, Temp, ell, D, xmax = 25.0, 300.0, 1.0, 1.0, 1.6
bE = Eb*1e3/(gas_R*Temp); bU = lambda x: bE*((x/ell)**2 - 1)**2
q = lambda f, lo, hi: quad(f, lo, hi, epsabs=0, epsrel=1e-10, limit=300)[0]
Zl = q(lambda x: np.exp(-bU(x)), -2.5, -ell)
Zy = lambda y: Zl + q(lambda x: np.exp(-bU(x)), -ell, y)
mfpt = lambda x0: q(lambda y: np.exp(bU(y))*Zy(y), x0, ell)/D
Tq, Ttop = mfpt(-ell), mfpt(0.0)
Z = 2*Zy(0.0); Ib = q(lambda y: np.exp(bU(y)), -ell, ell); close(Tq, Z*Ib/(2*D), 1e-7)
dens = lambda x: np.exp(-bU(x))*q(lambda y: np.exp(bU(y)), max(x, -ell), ell)/(D*Tq)
close(q(dens, -2.5, -ell) + q(dens, -ell, ell), 1.0, 1e-7)
def lattice(h):
    N = int(round(2*xmax/h)) + 1; x = -xmax + h*np.arange(N); u = bU(x)
    Q = np.diag(np.exp(-np.diff(u)/2), 1) + np.diag(np.exp(np.diff(u)/2), -1)
    Q *= D/h**2; Q -= np.diag(Q.sum(1))
    return x, Q, int(round((xmax + ell)/h))
def recycled(h, x0):
    x, Q, nt = lattice(h); e = np.zeros(nt); e[int(round((x0 + xmax)/h))] = 1
    k = Q[:nt, nt:].sum(1); Gm = Q[:nt, :nt] + np.outer(k, e); p = stationary(Gm)
    Tl = e @ np.linalg.solve(-Q[:nt, :nt], np.ones(nt)); close(p @ k, 1/Tl, 1e-6)
    return p @ k, p, Gm, Tl, e
J2 = recycled(0.02, -ell)[0]; J1, pl = recycled(0.01, -ell)[:2]
Jx = (4*J1 - J2)/3; close(Jx, 1/Tq, 5e-5)
close((J2 - 1/Tq)/(J1 - 1/Tq), 4.0, 0.03)
Jtop = recycled(0.01, 0.0)[0]; close(Jtop, 1/Ttop, 2e-3); close(Ttop, Tq/2, 1e-2)
x, Q, nt = lattice(0.01)
lam1 = np.sort(-eigvalsh(np.sqrt(Q*Q.T*(1 - np.eye(len(Q)))) + np.diag(np.diag(Q))))[1]
close(lam1/2, J1, 1e-2)
kK = D*bE*np.sqrt(32)/ell**2/(2*np.pi)*np.exp(-bE); close(kK, 1/Tq, 0.06)
for lab, v, un in [("Eb", Eb, "kJ/mol"), ("temperature", Temp, "K"), ("l", ell, "nm"),
                   ("D", D, "nm^2/ns"), ("beta Eb", bE, ""), ("Z", Z, "nm"),
                   ("integral of exp(beta U), -l..l", Ib, "nm"), ("MFPT from -l", Tq, "ns"),
                   ("1/MFPT", 1/Tq, "1/ns"), ("1/MFPT", 1e9/Tq, "1/s"),
                   ("J lattice h=0.02 nm", J2, "1/ns"), ("J lattice h=0.01 nm", J1, "1/ns"),
                   ("J extrapolated to h=0", Jx, "1/ns"), ("MFPT from barrier top", Ttop, "ns"),
                   ("1/J, barrier-top source, h=0.01 nm", 1/Jtop, "ns"),
                   ("lambda1/2, h=0.01 nm", lam1/2, "1/ns"), ("Kramers rate", kK, "1/ns")]:
    out(lab, v, un)
for xv in (-1.0, 0.0, 0.5):
    pv = pl[int(round((xv + xmax)/0.01))]/0.01; close(pv, dens(xv), 5e-3)
    print(f"p({xv:+.1f} nm): formula {dens(xv):.5g}, lattice {pv:.5g} 1/nm")

# ---- coarse lattice: relaxation gap and lag effects
h, tau = 0.05, 0.01
x, Q, nt = lattice(h); Jc, _, Gc, Tc, e = recycled(h, -ell)
sc = np.exp(-bU(x[:nt])/2); sym = lambda M: M*sc[:, None]/sc[None, :]
gap = np.sort(-np.linalg.eigvals(sym(Gc)).real)[1]
lamL = np.sort(-np.linalg.eigvals(sym(Q[:nt, :nt])).real)
close(gap, lamL[1], 0.05); assert gap > 1000*Jc
def skeleton(Qm):
    P = np.clip(expm(tau*Qm), 0, None); P /= P.sum(1, keepdims=True)
    K, al = P[:nt, :nt], P[:nt, nt:].sum(1); Pr = K + np.outer(al, e)
    v = np.ones(nt); Kp = K.copy()
    for _ in range(26): v = v + Kp @ v; Kp = Kp @ Kp   # sum of K^n 1 for n < 2^26
    Jt = stationary(Pr) @ al/tau; close(Jt, 1/(tau*e @ v), 1e-6)
    return P, Pr, al, Jt, tau*e @ v
Qa = Q.copy(); Qa[nt:] = 0
Ta = skeleton(Qa)[4]; P, Pr, al, Jt, Tb = skeleton(Q)
assert Tc < Ta < Tc + tau and Tb > Ta; close(Ta - Tc, tau/2, 0.05)
nit, burn, nrep, M, per = 300, 100, 100, 8, 2
nb = nt//per; pe = e.copy(); fex = np.zeros(nit)
for i in range(nit): fex[i] = pe @ al/tau; pe = pe @ Pr
close(fex[burn:].mean(), Jt, 1e-6)
n1 = np.nonzero(abs(fex/Jt - 1) > 0.01)[0].max() + 2; assert n1 < burn

# ---- weighted ensemble on the coarse lattice, independent replicas side by side
N = len(P); cp = np.minimum(np.cumsum(P, 1), 1.0); cp[:, -1] = 1.0
flat = (cp + np.arange(N)[:, None]).ravel(); src = int(np.argmax(e))
def weighted_ensemble(by_weight):
    rep = np.repeat(np.arange(nrep), M); sx = np.full(len(rep), src); w = np.full(len(rep), 1/M)
    flux = np.zeros((nit, nrep)); cost = 0
    for i in range(nit):
        cost += len(sx)
        sx = np.minimum(np.searchsorted(flat, sx + rng.random(len(sx)), side="right") - sx*N, N - 1)
        hit = sx >= nt
        flux[i] = np.bincount(rep[hit], w[hit], minlength=nrep)/tau; sx[hit] = src
        key = rep*nb + sx//per; o = np.argsort(key, kind="stable")
        sx, w, rep, key = sx[o], w[o], rep[o], key[o]
        _, start, cnt = np.unique(key, return_index=True, return_counts=True)
        gid = np.repeat(np.arange(len(cnt)), cnt); Wb = np.bincount(gid, w)
        share = w/Wb[gid] if by_weight else 1.0/cnt[gid]
        cs = np.cumsum(share)
        tg = (cs[start] - share[start])[:, None] + (rng.random((len(cnt), 1)) + np.arange(M))/M
        idx = np.clip(np.searchsorted(cs, tg, side="right"), start[:, None], (start + cnt - 1)[:, None]).ravel()
        sx, rep, w = sx[idx], rep[idx], np.repeat(Wb/M, M)
    assert np.allclose(np.bincount(rep, w), 1.0, atol=1e-10)
    return flux, cost*tau
ms = lambda f: (f.mean(), f.mean(0).std(ddof=1)/np.sqrt(nrep))
fw, cost = weighted_ensemble(True); Jw, sw = ms(fw[burn:]); Ew, ew = ms(fw[10:25])
assert abs(Jw - Jt) < 4*sw and sw < 0.06*Jt
assert abs(Ew - fex[10:25].mean()) < 4*ew
Jb, sb = ms(weighted_ensemble(False)[0][burn:]); assert abs(Jb - Jt) > 5*sb
print(f"coarse lattice h = {h} nm, tau = {tau} ns, range +-{xmax} nm")
print(f"WE: {nrep} replicas, {nb} bins, {M} walkers/bin, {nit} iterations, first {burn} discarded")
print(f"MFPT continuous time = {Tc:.4f} ns")
print(f"MFPT absorbing within lag = {Ta:.4f} ns, excess {Ta - Tc:.4f} ns")
print(f"MFPT checked at multiples of tau = {Tb:.4f} ns, excess {Tb - Tc:.4f} ns")
for lab, v, un in [("J_tau exact", Jt, "1/ns"), ("gap of recycled generator", gap, "1/ns"),
                   ("lowest eigenvalue of -L", lamL[0], "1/ns"), ("second eigenvalue of -L", lamL[1], "1/ns"),
                   ("time after which flux is within 1% of J_tau", n1*tau, "ns"),
                   ("exact flux, iterations 11-25", fex[10:25].mean(), "1/ns"),
                   ("WE flux, iterations 11-25", Ew, "1/ns"), ("  standard error", ew, "1/ns"),
                   ("WE steady flux", Jw, "1/ns"), ("  standard error", sw, "1/ns"),
                   ("  relative standard error", sw/Jw, ""), ("WE MFPT estimate", 1/Jw, "ns"),
                   ("weight-blind resampling flux", Jb, "1/ns"), ("  standard error", sb, "1/ns"),
                   ("WE aggregate simulated time", cost, "ns"),
                   ("brute-force events expected at that cost", cost*Jt, ""),
                   ("brute-force relative error at that cost", 1/np.sqrt(cost*Jt), "")]:
    out(lab, v, un)
print("ALL CHECKS PASSED")
```

It prints:

```
random chain: MFPT from survival integral = 5.29023
random chain: 1/J = 5.29023
random chain: simulated 1/J = 5.36158
  its relative standard error = 0.0109442
random chain: delay d = 2.5
random chain: 1/J with delay = 7.79023
Eb = 25 kJ/mol
temperature = 300 K
l = 1 nm
D = 1 nm^2/ns
beta Eb = 10.0227
Z = 0.571853 nm
integral of exp(beta U), -l..l = 9111.09 nm
MFPT from -l = 2605.1 ns
1/MFPT = 0.000383862 1/ns
1/MFPT = 383862 1/s
J lattice h=0.02 nm = 0.000384569 1/ns
J lattice h=0.01 nm = 0.000384039 1/ns
J extrapolated to h=0 = 0.000383862 1/ns
MFPT from barrier top = 1302.64 ns
1/J, barrier-top source, h=0.01 nm = 1302.04 ns
lambda1/2, h=0.01 nm = 0.000384081 1/ns
Kramers rate = 0.000400477 1/ns
p(-1.0 nm): formula 3.4974, lattice 3.4974 1/nm
p(+0.0 nm): formula 7.7609e-05, lattice 7.7609e-05 1/nm
p(+0.5 nm): formula 2.5442e-05, lattice 2.5429e-05 1/nm
coarse lattice h = 0.05 nm, tau = 0.01 ns, range +-1.6 nm
WE: 100 replicas, 26 bins, 8 walkers/bin, 300 iterations, first 100 discarded
MFPT continuous time = 2575.3341 ns
MFPT absorbing within lag = 2575.3391 ns, excess 0.0050 ns
MFPT checked at multiples of tau = 2575.3670 ns, excess 0.0329 ns
J_tau exact = 0.000388294 1/ns
gap of recycled generator = 36.6119 1/ns
lowest eigenvalue of -L = 0.000388321 1/ns
second eigenvalue of -L = 36.5183 1/ns
time after which flux is within 1% of J_tau = 0.3 ns
exact flux, iterations 11-25 = 0.000250893 1/ns
WE flux, iterations 11-25 = 0.000203826 1/ns
  standard error = 3.92234e-05 1/ns
WE steady flux = 0.000365476 1/ns
  standard error = 1.906e-05 1/ns
  relative standard error = 0.0521513
WE MFPT estimate = 2736.16 ns
weight-blind resampling flux = 0.000585325 1/ns
  standard error = 2.40091e-05 1/ns
WE aggregate simulated time = 52347.3 ns
brute-force events expected at that cost = 20.3261
brute-force relative error at that cost = 0.221806
ALL CHECKS PASSED
```
